# Two-ion anisotropy: lattice sum and temperature scaling

## 1. Premises and conventions

- Identical spins $S$ (in units of $\hbar$) sit on a lattice. The order is collinear along a unit vector $\mathbf n$, and spin $i$ points along $\eta_i\mathbf n$ with $\eta_i=\pm1$. A ferromagnet has all $\eta_i=1$.
- $m(T)$ is the sublattice magnetisation divided by its value at $T=0$.
- $H=H_0+H_A$, where $H_0$ is isotropic exchange and $H_A=H_1+H_2$ is weak and kept to first order.
- The single-ion part is $H_1=-D\sum_i (S_i^z)^2$, with $S\ge1$.
- The two-ion part, with $\mathbf e_{ij}$ the unit vector along the bond, is
$$H_2=\sum_{i<j}L(r_{ij})\left[(\mathbf S_i\cdot\mathbf e_{ij})(\mathbf S_j\cdot\mathbf e_{ij})-\tfrac13\mathbf S_i\cdot\mathbf S_j\right].$$
- Mean-field premise: the state is a product of site density matrices
$$\rho_i\propto\exp(x\,\eta_i\,\mathbf n\cdot\mathbf S_i),$$
where $x(T)$ makes the variational free energy of $H_0$ stationary. In the ordered state $x\to\infty$ as $T\to0$.
- $\Theta$ is the angle between $\mathbf n$ and the $z$ axis. The anisotropy constant $K$ per ion is defined by $f=\text{const}+K\sin^2\Theta$, so $K>0$ means an easy axis.

**Free energy to first order.** Rotating all spins together changes neither the entropy nor $\langle H_0\rangle$. Since $x$ is stationary, its shift due to $H_A$ enters the free energy in second order. The dependence on $\mathbf n$ is therefore $\langle H_A\rangle$, evaluated in the product state.

## 2. Decoupling the pair term

Different sites are independent, and averages transverse to $\mathbf n$ vanish by rotation symmetry about $\mathbf n$. Hence, for $i\ne j$,
$$\langle S_i^\alpha S_j^\beta\rangle=\langle S_i^\alpha\rangle\langle S_j^\beta\rangle=\eta_i\eta_j S^2m^2\,n^\alpha n^\beta .$$

With $l(r)=S^2L(r)$ and $\theta_{ij}$ the angle between $\mathbf n$ and the bond,
$$\langle H_2\rangle=m^2\sum_{i<j}\eta_i\eta_j\,l(r_{ij})\left(\cos^2\theta_{ij}-\tfrac13\right).$$

Let all sites be equivalent. Each pair is shared by two ions, so the energy per ion is
$$f_2=\tfrac12m^2\,\mathbf n^{T}Q\,\mathbf n,\qquad Q=\sum_{j\neq i}\eta_i\eta_j\,l(r_{ij})\left(\mathbf e_{ij}\mathbf e_{ij}^{T}-\tfrac13\mathbb 1\right).$$

The sum runs over complete shells and is assumed to converge. $Q$ is symmetric and traceless.

## 3. What symmetry leaves of the sum

A rotation $R$ about site $i$ that maps the lattice and the products $\eta_i\eta_j$ onto themselves gives $RQR^T=Q$.

**Cubic site symmetry.** Twofold rotations about $x$, $y$ and $z$ reverse the signs of off-diagonal elements, which must vanish. The threefold rotation about $[111]$ makes the diagonal elements equal. Their sum is zero, so $Q=0$ and the pair term gives no anisotropy at this order.

**One axis $z$ of order $p\ge3$.** Let the rotation angle be $\varphi=2\pi/p$.

- The pair $(Q_{xz},Q_{yz})$ rotates by $\varphi$ as a vector and must be unchanged, so it vanishes.
- The in-plane pair $\left(\tfrac12(Q_{xx}-Q_{yy}),\,Q_{xy}\right)$ rotates by $2\varphi$, which is not a multiple of $2\pi$, so it vanishes too.

Zero trace then leaves $Q=Q_{zz}\,\mathrm{diag}(-\tfrac12,-\tfrac12,1)$, and
$$\mathbf n^TQ\,\mathbf n=Q_{zz}\left(1-\tfrac32\sin^2\Theta\right).$$

Comparison with the definition of $K$ gives
$$\boxed{K_{\text{two-ion}}(T)=K_2m^2,\qquad K_2=-\tfrac34Q_{zz}}$$

Symmetry permits this uniaxial term; its size and sign come from the lattice sum.

## 4. The single-ion term

Both spin operators now belong to one site, so their average does not factorise. Rotation symmetry about $\mathbf n$ gives
$$\langle (S_i^z)^2\rangle=A_1+B_1\cos^2\Theta .$$

Let $q=\langle(\mathbf S_i\cdot\mathbf n)^2\rangle$. Setting $\Theta=0$ gives $A_1+B_1=q$. Summing over three perpendicular axes gives $3A_1+B_1=S(S+1)$. Thus
$$B_1=\tfrac12\left[3q-S(S+1)\right].$$

At $T=0$, $q=S^2$ and $B_1=S(S-\tfrac12)$. Therefore
$$K_{\text{single}}(T)=K_1\kappa,\qquad K_1=DS(S-\tfrac12),\qquad \kappa=\frac{3q-S(S+1)}{S(2S-1)} .$$

Let $w=e^{-x}$. The level with projection $S-k$ along $\eta_i\mathbf n$ has weight $w^k$, $k=0,\dots,2S$. To first order in $w$,
$$m=1-\frac wS,\qquad q=S^2-(2S-1)w,\qquad \kappa=1-\frac{3w}{S}.$$

Hence $\kappa=m^3$ to first order in $1-m$: the low-temperature single-ion law.

## 5. Exponent of a mixture

With both terms present,
$$K(T)=K_1\kappa+K_2m^2 .$$

Define the low-temperature exponent as the logarithmic slope
$$\nu=\lim_{m\to1}\frac{d\ln K}{d\ln m}.$$

At $m=1$, $d\kappa/dm=3$ and $d(m^2)/dm=2$. For $K_1+K_2\ne0$,
$$\boxed{\nu=\frac{3K_1+2K_2}{K_1+K_2}=2+\frac{K_1}{K_1+K_2}}$$

Thus $K(T)/K(0)=m^\nu$ to first order in $1-m$. If $K_1$ and $K_2$ are both positive, $\nu$ lies between 2 and 3.

## 6. Dipolar lattice sum for a rutile-type antiferromagnet

A model stands in for MnF$_2$; its structure and parameters are assumed. Moments occupy a body-centred tetragonal lattice with edges $a,a,c$. Corners have $\eta=1$, centres $\eta=-1$, and $z$ is the $c$ axis. This fourfold axis makes $Q$ uniaxial.

For moments of size $\mu=g\mu_BS$, the dipole interaction has the form of $H_2$ with
$$l(r)=-\frac{3\mu_0\mu^2}{4\pi r^3}.$$

Taking a corner as origin,
$$Q_{zz}=C\Lambda,\quad C=\frac{\mu_0\mu^2}{4\pi c^3},\quad \Lambda=c^3\sum_{j\ne0}\eta_jF(\mathbf r_j),\quad F(\mathbf r)=\frac{1-3z^2/r^2}{r^3}.$$

**Convergence.** Give each corner site $\mathbf R$ a one-eighth share of each of its eight centre neighbours $\mathbf R+\mathbf d$. The first-order terms in $\mathbf d$ cancel in pairs $\pm\mathbf d$, so
$$F(\mathbf R)-\tfrac18\sum_{\mathbf d}F(\mathbf R+\mathbf d)=O(R^{-5}).$$
The grouped sum converges absolutely in three dimensions. Groups cut by a large sphere contribute at most of order $R^2\cdot R^{-3}$, which tends to zero. Summing by shells or by complete columns along $z$ therefore gives the same $\Lambda$.

**One column.** At distance $\rho>0$ from the origin's column, $F=-\partial_z^2(\rho^2+z^2)^{-1/2}$. Basset's integral gives the Fourier transform of $(\rho^2+z^2)^{-1/2}$ as $2K_0(|u|\rho)$, where $u$ is the wave number and $K_0$ a modified Bessel function. The two derivatives multiply it by $u^2$. The $u=0$ component is zero because $\partial_z(\rho^2+z^2)^{-1/2}$ vanishes at both ends. Poisson summation yields
$$c^3\sum_{n=-\infty}^{\infty}F(\rho,z+nc)=16\pi^2\sum_{k=1}^{\infty}k^2K_0\!\left(\frac{2\pi k\rho}{c}\right)\cos\frac{2\pi kz}{c}.$$

**All columns.** The origin's own column gives $-4\zeta(3)$. Centre columns have $z=c/2$, hence a factor $(-1)^k$, and $\eta=-1$:
$$\Lambda=-4\zeta(3)+16\pi^2\sum_{k\ge1}k^2\left[\sum_{\text{corner}}K_0\!\left(\frac{2\pi k\rho}{c}\right)-(-1)^k\sum_{\text{centre}}K_0\!\left(\frac{2\pi k\rho}{c}\right)\right].$$

The evaluation keeps $k\le5$ and $\rho^2\le13a^2/2$:

| Columns | $\rho^2/a^2$ | Number of columns |
|---|---|---|
| corner | 1, 2, 4, 5 | 4, 4, 4, 8 |
| centre | 1/2, 5/2, 9/2, 13/2 | 4, 8, 4, 8 |

For $a=c$ the site symmetry is cubic and section 3 requires $\Lambda=0$. The truncated sum then has magnitude 1 × 10⁻⁵.

## 7. Numerical illustration

Assumed model parameters are $a=$ 4.9 Å, $c=$ 3.3 Å, $S=$ 2.5, $g=$ 2 and $D=$ 0.005 meV.

1. The dipolar energy scale is $C=$ 0.0373 meV.
2. The lattice sum is $\Lambda=$ −4.37.
3. The two-ion constant is $K_2=-\tfrac34C\Lambda=$ 0.122 meV per ion. It is positive, so the dipolar term favours the $c$ axis.
4. The single-ion constant is $K_1=DS(S-\tfrac12)=$ 0.0250 meV per ion.
5. The mixture exponent is $\nu=$ 2.17, closer to the two-ion value 2 than to the single-ion value 3.

At a temperature where $w=$ 0.05, the level sums give $m=$ 0.9789. The mean-field expression $K_1\kappa+K_2m^2$ gives $K(T)/K(0)=$ 0.9550, while the low-temperature law gives $m^\nu=$ 0.9549.